Electron counting at CaF₂ on Si(111): what if some cells keep a fluorine?

SUMMARY
The counting rule assumes that every interface cell has the same composition. If a fraction δ of the cells keeps a fluorine that should be missing, the interface is short of δ electrons per cell. The silicon or the gate can supply them. This page derives the resulting band bending and flat-band shift, both linear in δ to first order.

1. THE RULE
Count electrons per surface Si atom. Each Ca or Sr supplies 2 valence electrons and each Zr supplies 4. Each silicon dangling bond supplies 1. Each F takes 1 electron to close its shell and each O takes 2. A dangling bond that is not bound to an anion takes 2 electrons in all. For a dangling bond bound to an anion, the bonding pair is already counted in the anion's shell. The balance is

electrons from cations + electrons from dangling bonds = electrons taken by anions + 2 × (dangling bonds not bound to an anion).

Premise: in a balanced cell the filled states lie below the silicon valence band edge and the empty ones above the conduction band edge. The balance then leaves the gap clean.

Two oxide-related cases:
- Dimerised Si(001) has one dangling bond per surface Si. With θ Sr atoms per surface Si, 2θ + 1 = 2, so θ = 1/2.
- Unreconstructed Si(001) has two dangling bonds per surface Si. A neutral O-Zr-O unit plus y extra O atoms, with both dangling bonds bound to oxygen, gives 4 + 2 = 2(2 + y), so y = 1.

Now take CaF₂ on Si(111), with one dangling bond and one interface Ca per surface Si. Let x be the number of F atoms missing from the first F-Ca-F layer, per cell. Then

2 + 1 = (2 − x) + 2, so x = 1.

The first layer must be CaF. The layers above it are neutral CaF₂ and do not change the count.

2. WHERE THE ASSUMPTION ENTERS
The equation fixes x for one cell. Calling the whole interface clean assumes that every cell has x = 1.

Drop this and let a fraction δ of the cells have x = 0. The average is x = 1 − δ, and the electrons left for the dangling bonds number

3 − (2 − x) = 1 + x = 2 − δ per cell.

One retained fluorine therefore costs one electron. Its cell has a dangling bond with one electron and room for a second.

The areal density of cells follows from the CaF₂ lattice constant a = 5.466 Å (Råsander 2015), if the interface takes the in-plane mesh of CaF₂:

N = 4/(√3 a²) = 7.73 × 10¹⁴ cm⁻².

3. THE SILICON SUPPLIES THE ELECTRONS
Model: n-type silicon at T = 300 K with N_d = 10¹⁷ cm⁻³ ionised donors. The bulk Fermi level lies an assumed ζ = 0.15 eV below the conduction band edge. Each deficient cell has one level for its second electron, assumed to lie at midgap. The gap is E_g = 1.12 eV (Wing 2021). Holes are left out, and the gate is set so that there is no field in the CaF₂.

Electrons captured at the interface bend the silicon bands upwards. Write the bending at depth z as kT·v(z), with v > 0 upwards, and let v₀ be its value at the interface. With Boltzmann electrons the net charge density is qN_d(1 − e^(−v)), where q > 0 is the elementary charge. Poisson's equation becomes

v″ = (1 − e^(−v))/L², with L = √(ε_S ε₀ kT/(q² N_d)).

With ε_S = 11.7 (Ioffe Institute), L = 12.9 nm. Multiply by v′ and integrate from the bulk, where v = v′ = 0:

v′² = 2(v − 1 + e^(−v))/L².

The number of electrons withdrawn per area is N_d ∫(1 − e^(−v)) dz = N_d L² |v′(0)|. Per cell this is

ν(v₀) = (N_d L/N) √(2(v₀ − 1 + e^(−v₀))).

The single-electron state of the dangling bond has two spin choices and the filled pair has one. The fraction of deficient cells that hold their second electron is therefore

f(v₀) = 1/(1 + 2e^(v₀ − m)), with m = (E_g/2 − ζ)/kT = 15.9.

The corrected count is

(2 − δ) + ν(v₀) = 2 − δ(1 − f(v₀)), or ν(v₀) = δ f(v₀).

For small v₀ the square root tends to v₀. Also 1 − f(0) = 2.6 × 10⁻⁷, so set f = 1. The first correction is

v₀ = δN/(N_d L), a band bending ψ = (kT/q) v₀ = qδN L/(ε_S ε₀).

4. THE GATE SUPPLIES THE ELECTRONS
Now bring the silicon back to flat bands. The deficient cells still hold their electrons, because f(0) is the value above, but the silicon carries no charge. The sheet charge −qδN is balanced on the gate. The field in the film is qδN/(ε_F ε₀) and points from gate to silicon. Over a film of thickness d the flat-band voltage moves by

ΔV = +qδN d/(ε_F ε₀).

This assumes that the retained fluorine changes nothing but the sheet charge, and that the film has the bulk constant ε_F = 6.799 (Andeen 1971). Under these premises the shift is linear in δ even where the bending in section 3 is not.

5. HOW LARGE IS IT?
Take d = 5 nm. "Full ψ" solves ν(v₀) = δ f(v₀). The columns for ψ and f refer to zero field in the film, the last column to flat bands.

δ (%) | first-order ψ (mV) | full ψ (mV) | filled fraction f | ΔV (mV)
0.01 | 15.5 | 17.2 | 1.00 | 10.3
0.05 | 77.3 | 141 | 1.00 | 51.4
1 | 1550 | 450 | 0.0958 | 1030

How to read it:
- In the first two rows the silicon fills nearly all the deficient cells. The full bending exceeds the first-order value, because electron depletion limits the charge that the silicon can add near the interface.
- In the last row the first-order value is too large. The bending has lifted the midgap level above the Fermi level, and most deficient cells stay one electron short.

The level meets the Fermi level at v₀ = m, where f = 1/3. The balance then gives

δ* = 3ν(m) = 0.274 %,

or one retained fluorine in 366 cells. This limit belongs to the model, since it depends on the assumed ζ and the assumed midgap level.

Even below δ* the gap is not clean in the sense of section 1. In the first two rows of the table nearly all the missing electrons have been supplied, but δN levels per area remain in the gap. Only x = 1 in every cell removes them from this model.